**Resonance windows of exact ring-polymer steps and stability of the Cayley step**

The program studies the step $M=BFB$ (half kick, free step, half kick) of an $n$-bead ring polymer with mode frequencies $\omega_k=2n\sin(\pi k/n)/(\beta\hbar)$, step $h$, $\theta=\omega h$, spring matrix $L$ and frozen Hessian $K$ ($K=\Lambda I$ in a harmonic well, $\tan\delta=h\Lambda/2\omega$). For the exact free step it asserts, against matrices built by matrix exponential, the half-trace $\cos(\theta+\delta)/\cos\delta$, the one-sided window $j\pi-2\delta<\theta<j\pi$, the first unstable step, the absence of stable islands at $n=32$ and their presence at $n=64$, growth of the resonant mode pair at a sum resonance and no growth of the pair at a difference resonance. For the Cayley step it asserts the angle $2\arctan(\theta/2)$, the conserved quadratic form, stability under random symplectic perturbations below $\min\sin\varphi_k$, the critical shear $4/\theta_{\max}$ of the top mode, the cubic local error, and, for 200 random bead-dependent Hessians, stability if and only if $h^2K<4$ and $L+K>0$. The example is a 3000 cm⁻¹ well at 300 K with $n=32$ and $h=1.2$ fs, where the exact scheme grows by 0.0582 per step (e-folding time 20.6 fs) although the Verlet limit is 3.54 fs. With a quartic term, in this one random sample of 40 starting points, all exact-step trajectories reach ten times their energy within 64 fs and no Cayley trajectory does in 2400 fs, but the Cayley energy still deviates by up to 0.90 of its initial value. These times and the deviation vary from sample to sample, and the Cayley energy is not guaranteed to stay bounded: in longer runs Cayley trajectories can also reach ten times their energy. The program asserts that the drift of $J=\sum_k\alpha_kI_k+hV_4$ (step angles $\alpha_k$, harmonic actions $I_k$, quartic energy $V_4$) falls at least fivefold at $h=0.7$ fs, below the four-angle threshold of 0.758 fs, and at least threefold for a ten times weaker quartic term.

## Program and output

```python
# Ring-polymer step M = B F B (half kick, free step, half kick), mass-weighted, hbar = 1,
# time in fs. L = spring matrix, eigenvalues w_k^2, w_k = 2 (n/(beta hbar)) sin(pi k/n);
# h = step, theta = w h, K = frozen Hessian (K = Lam*I: harmonic), tan(delta) = h Lam/(2w).
# Under test:
#  F = exp(hG): half-trace cos(theta+delta)/cos(delta); unstable iff j pi - 2 delta < theta
#    < j pi (mirrored for Lam<0); sum resonances theta_k+theta_l = 2 pi j grow, differences not;
#    stable islands above the first instability need a mode gap wider than the window.
#  F = Cayley (I-hG/2)^-1 (I+hG/2): rotation by phi = 2 atan(theta/2) < pi, invariant form
#    -sym(J0 M) definite; full step stable iff h^2 K < 4 and L + K > 0, for every bead number.
#  Limit: with a quartic term V4, four step angles alpha_k adding to 2 pi still cause a slow
#    drift of J = sum alpha_k I_k + h V4 (I_k harmonic actions); absent if 4 alpha_max < 2 pi.
# Matrices are built in bead space by expm / linear solve and compared with the formulas.
import numpy as np, sympy as sp
from scipy.linalg import expm, eigh
from scipy.optimize import brentq
from scipy import constants as C

rng = np.random.default_rng(7)
pi = np.pi
T, nu, n0, h0, gam = 300.0, 3000.0, 32, 1.2, 0.01
bh = C.hbar/(C.k*T)*1e15
w0 = 2*pi*C.c*100*nu*1e-15
Lam = w0**2

def spring(n):
    P = np.roll(np.eye(n), 1, axis=0)
    return (n/bh)**2*(2*np.eye(n) - P - P.T)
def freqs(n): return 2*n/bh*np.sin(pi*np.arange(n)/n)
def free(L, h, kind):
    n = len(L); Z = np.zeros((n, n)); I = np.eye(2*n)
    G = np.block([[Z, np.eye(n)], [-L, Z]])
    return expm(h*G) if kind == "exact" else np.linalg.solve(I - h*G/2, I + h*G/2)
def step(L, K, h, kind):
    n = len(L); B = np.eye(2*n); B[n:, :n] = -h*K/2
    return B @ free(L, h, kind) @ B
def rho(M): return np.abs(np.linalg.eigvals(M)).max()
def Jmat(n):
    Z = np.zeros((n, n)); return np.block([[Z, np.eye(n)], [-np.eye(n), Z]])
def form(M):
    A = Jmat(len(M)//2) @ M; return -(A + A.T)/2
def window(w, h, lam):
    d = np.arctan(h*lam/(2*w)); r = (w*h) % pi
    return r > pi - 2*d if lam > 0 else r < -2*d
def A_exact(w, h, lam):
    d = np.arctan(h*lam/(2*w)); return np.cos(w*h + d)/np.cos(d)
def fedge(w, h): return w*h + 2*np.arctan(h*Lam/(2*w))
def one(x): return np.array([[x]])

# spring spectrum
L0, wk = spring(n0), freqs(n0)
assert np.allclose(np.linalg.eigvalsh(L0), np.sort(wk**2), atol=1e-10)

# symbolic Cayley step of one mode
w, h, l = sp.symbols("w h l", positive=True)
G = sp.Matrix([[0, 1], [-w**2, 0]]); B = sp.Matrix([[1, 0], [-h*l/2, 1]])
Ms = B*(sp.eye(2) - h*G/2).inv()*(sp.eye(2) + h*G/2)*B
assert sp.simplify(Ms.trace()/2 - (4 - w**2*h**2 - 2*h**2*l)/(4 + w**2*h**2)) == 0
assert sp.simplify(Ms[0, 1] - 4*h/(4 + w**2*h**2)) == 0
assert sp.simplify(-Ms[1, 0]/Ms[0, 1] - (w**2 + l)*(1 - h**2*l/4)) == 0

# single mode, both signs of curvature: half-trace, window, Cayley angle
hits = 0
for _ in range(1500):
    ww, hh, ll = rng.uniform(0.3, 6), rng.uniform(0.1, 3), rng.uniform(-1, 1)
    M = step(one(ww**2), one(ll), hh, "exact")
    assert abs(np.trace(M)/2 - A_exact(ww, hh, ll)) < 1e-10
    assert (rho(M) > 1 + 1e-6) == bool(window(ww, hh, ll)); hits += window(ww, hh, ll)
    ang = np.abs(np.angle(np.linalg.eigvals(free(one(ww**2), hh, "cayley")))).max()
    assert abs(ang - 2*np.arctan(ww*hh/2)) < 1e-10
assert hits > 30
wc = brentq(lambda x: x*h0 + np.arctan(h0*Lam/(2*x)) - pi, 1/h0, pi/h0)
peak = np.log(rho(step(one(wc**2), one(Lam), h0, "exact")))
assert abs(peak - np.arcsinh(h0*Lam/(2*wc))) < 1e-9

# whole ring in bead space: windows, first instability, islands
K0 = Lam*np.eye(n0)
def hcrit(n):
    wm = 2*n/bh
    return brentq(lambda x: fedge(wm, x) - pi, 1e-6, pi/wm)
def scan(n, grid):
    L, K, wn_k, hc, isl = spring(n), Lam*np.eye(n), freqs(n), hcrit(n), 0
    for hh in grid:
        bad = rho(step(L, K, hh, "exact")) > 1 + 1e-6
        assert bad == bool(window(wn_k[1:], hh, Lam).any())
        assert hh > hc or not bad
        isl += (hh > hc and not bad)
        assert rho(step(L, K, hh, "cayley")) < 1 + 1e-6
    return isl
def openings(n):
    # modes k for which the first window is empty just after mode k+1 passes pi
    f = freqs(n)
    return [k for k in range(1, n//2) if pi/f[k+1] < 2/w0 and fedge(f[k], pi/f[k+1]) < pi]
hc0 = hcrit(n0)
isl32, isl64 = scan(n0, np.linspace(0.05, 3.4, 150)), scan(64, np.linspace(0.5, 1.5, 41))
assert openings(n0) == [] and isl32 == 0
assert len(openings(64)) > 0 and isl64 > 0
n2, h2 = 64, 1.0; w2 = freqs(n2)
rho_isl = rho(step(spring(n2), Lam*np.eye(n2), h2, "exact"))
kisl = max(k for k in range(1, n2//2 + 1) if w2[k]*h2 < pi)
assert h2 > hcrit(n2) and rho_isl < 1 + 1e-6 and kisl in openings(n2)
assert rho(step(L0, K0, 0.999*hc0, "exact")) < 1+1e-6 < rho(step(L0, K0, 1.001*hc0, "exact"))
ev = np.linalg.eigvals(step(L0, K0, 1.01*2/w0, "cayley"))
assert (np.abs(ev) > 1 + 1e-4).sum() == n0      # all modes share the Verlet limit

# Cayley with random bead-dependent curvature: iff criterion, angles, invariant form
ns = nu_ = 0
for _ in range(200):
    n = int(rng.integers(3, 41)); hh = rng.uniform(0.2, 4); L = spring(n)
    top = rng.uniform(0.5, 3.9) if rng.random() < 0.6 else rng.uniform(4.1, 6)
    d = rng.uniform(-0.6, 1, n); d[0] = 1.0; K = np.diag(d*top/hh**2)
    M = step(L, K, hh, "cayley")
    ok = bool(top < 4 and np.linalg.eigvalsh(L + K).min() > 0)
    assert (rho(M) < 1 + 1e-6) == ok
    Q = form(M)
    assert np.abs(M.T @ Q @ M - Q).max() < 1e-8 and np.abs(Q[:n, n:]).max() < 1e-9
    assert (np.linalg.eigvalsh(Q).min() > 0) == ok
    if ok:
        mu = eigh(hh**2*(L + K), np.eye(n) + hh**2*L/4, eigvals_only=True)
        assert np.allclose(np.sort(np.linalg.eigvals(M).real),
                           np.sort(np.repeat(1 - mu/2, 2)), atol=1e-7)
    ns += ok; nu_ += not ok
assert ns > 20 and nu_ > 20
qe = np.linalg.eigvalsh(form(free(L0, 1.5, "exact")))
assert qe.min() < -1e-3 and qe.max() > 1e-3     # indefinite once theta_max > pi

# sum and difference resonance, curvature eps*cos(2 pi 4 j/16), modes 7 and 3
n1, ka, kb, eps = 16, 7, 3, 1e-3
L1, w1, j = spring(n1), freqs(n1), np.arange(n1)
K1 = np.diag(eps*np.cos(2*pi*4*j/n1))
Kab = 2/n1*np.cos(2*pi*ka*j/n1) @ K1 @ np.cos(2*pi*kb*j/n1)
def pair_growth(hh):
    e = np.linalg.eigvals(step(L1, K1, hh, "exact"))
    e = e[np.abs(e - np.exp(1j*w1[kb]*hh)) < 0.03]
    assert len(e) == 4
    return np.log(np.abs(e).max())
hsum, hdif = 2*pi/(w1[ka] + w1[kb]), 2*pi/(w1[ka] - w1[kb])
gsum, gpred = pair_growth(hsum), hsum*Kab/(2*np.sqrt(w1[ka]*w1[kb]))
assert abs(gsum/gpred - 1) < 1e-2 and abs(pair_growth(hdif)) < 1e-8

# strong stability of the free Cayley step on internal modes, scaled coordinates
wi = np.sqrt(np.linalg.eigvalsh(L1)[1:]); m = n1 - 1
S = np.diag(np.r_[np.sqrt(wi), 1/np.sqrt(wi)])
for hh in (0.5, 2.5, 20.0):
    R = S @ free(np.diag(wi**2), hh, "cayley") @ np.linalg.inv(S)
    sphi = 4*wi*hh/(4 + (wi*hh)**2)
    assert np.allclose(form(R), np.diag(np.r_[sphi, sphi]), atol=1e-10)
    for _ in range(30):
        X = rng.normal(size=(2*m, 2*m)); X = X + X.T; X /= np.linalg.norm(X, 2)
        assert rho(R @ expm(np.log(1 + 0.95*sphi.min())*Jmat(m) @ X)) < 1 + 1e-8
marg = {}
for n in (32, 128, 512):
    wm = 2*n/bh; th = wm*h0; s2 = np.diag([wm**0.5, wm**-0.5])
    R = s2 @ free(one(wm**2), h0, "cayley") @ np.linalg.inv(s2)
    kick = brentq(lambda x: np.trace(np.array([[1, 0], [-x, 1]]) @ R) + 2, 0, 10)
    assert abs(kick - 4/th) < 1e-9
    marg[n] = (th, R[0, 1], kick)

# accuracy price: local error order, cubic angle term, centroid block
err = [np.linalg.norm(free(L0, x, "cayley") - free(L0, x, "exact"), 2) for x in (0.02, 0.01)]
assert abs(err[0]/err[1] - 8) < 0.05
a = np.angle(np.linalg.eigvals(free(one(1.0), 0.05, "cayley"))).max()
assert abs((0.05 - a)/(0.05**3/12) - 1) < 1e-3
cen = np.zeros((2*n0, 2)); cen[:n0, 0] = 1; cen[n0:, 1] = 1
assert np.allclose(free(L0, h0, "cayley") @ cen, free(L0, h0, "exact") @ cen, atol=1e-10)

# harmonic trajectories of the example
Me, Mc = step(L0, K0, h0, "exact"), step(L0, K0, h0, "cayley")
x = rng.normal(size=2*n0); y = x.copy()
inv = lambda z: z[n0:] @ z[n0:] + (1 - h0**2*Lam/4)*(z[:n0] @ (L0 + K0) @ z[:n0])
i0, drift = inv(y), 0.0
for t in range(1, 2001):
    x, y = Me @ x, Mc @ y; drift = max(drift, abs(inv(y)/i0 - 1))
    if t == 1000: mid = np.log(np.linalg.norm(x))
gmeas = (np.log(np.linalg.norm(x)) - mid)/1000
badk = [k for k in range(1, n0//2 + 1) if window(wk[k], h0, Lam)]
gform = max(np.arccosh(abs(A_exact(wk[k], h0, Lam))) for k in badk)
assert abs(gmeas - gform) < 1e-6 and drift < 1e-9

# quartic ensemble, V = hbar w0 (x^2/2 + g x^4), harmonic thermal start
ntr, nst, nshort, hsm, gsm = 40, 2000, 200, 0.7, 0.001
e2, U = np.linalg.eigh(L0 + K0); kTn = n0/bh
qs = U @ (rng.normal(size=(n0, ntr))*np.sqrt(kTn/e2)[:, None])
ps = rng.normal(size=(n0, ntr))*np.sqrt(kTn)
def alphas(hh):
    t2 = hh**2*(e2 - Lam)
    return np.arccos((4 - t2 - 2*hh**2*Lam)/(4 + t2))
def run(kind, hh, g, steps):
    lam4 = g*w0**3
    dV = lambda q: Lam*q + 4*lam4*q**3
    H = lambda q, p: (p*p/2 + q*(L0 @ q)/2 + Lam*q*q/2 + lam4*q**4).sum(0)
    W = np.sqrt((1 - hh**2*Lam/4)*e2)[:, None]; al = alphas(hh)[:, None]
    J = lambda q, p: (al*((U.T @ p)**2 + (W*(U.T @ q))**2)/(2*W) + hh*lam4*q**4).sum(0)
    F = free(L0, hh, kind); q, p = qs.copy(), ps.copy(); qm = None; H0 = H(qs, ps)
    blow = np.zeros(ntr, int); dev = rec = early = 0.0
    for t in range(1, steps + 1):
        z = F @ np.vstack([q, p - hh/2*dV(q)]); qn = z[:n0]; p = z[n0:] - hh/2*dV(qn)
        if kind == "cayley" and qm is not None and t <= nshort:
            d2 = qn - 2*q + qm
            rec = max(rec, np.abs(d2 + hh**2/4*(L0 @ d2) + hh**2*(L0 @ q + dV(q))).max())
        qm, q = q, qn.copy()
        r = H(q, p)/H0; new = (r > 10) & (blow == 0); blow[new] = t
        q[:, new] = 0; p[:, new] = 0
        dev = max(dev, np.abs(r - 1).max())
        if t == nshort: early = dev
    dJ = J(q, p)/J(qs, ps) - 1
    return dict(blow=blow, dev=dev, early=early, rec=rec, mean=r.mean() - 1,
                rmsJ=np.sqrt((dJ**2).mean()))
ex, ca = run("exact", h0, gam, nst), run("cayley", h0, gam, nst)
cb = run("cayley", hsm, gam, int(round(nst*h0/hsm)))
cc = run("cayley", h0, gsm, nst)
a0 = h0**2*Lam/4; hbound = a0/(1 - a0); h4 = 2/np.sqrt(wk.max()**2 + 2*Lam)
assert max(ca["rec"], cb["rec"], cc["rec"]) < 1e-10        # three-term recurrence
assert (ex["blow"] > 0).all() and (ca["blow"] == 0).all()
assert ca["early"] < 0.25
for hh, sgn in ((0.999*h4, 1), (1.001*h4, -1)):            # alpha_max crosses pi/2 at h4
    assert sgn*np.linalg.eigvals(step(L0, K0, hh, "cayley")).real.min() > 0
assert hsm < h4 < h0
assert ca["rmsJ"] > 5*cb["rmsJ"] and cb["dev"] < 0.25      # no four-angle resonance
assert ca["rmsJ"] > 3*cc["rmsJ"] and cc["dev"] < hbound    # weak quartic term

hs = np.linspace(1e-4, 2.0, 20000); frac = {}
for n in (16, 32, 64, 128):
    frac[n] = window(freqs(n)[1:n//2 + 1, None], hs[None, :], Lam).any(0).mean()
assert frac[128] > frac[16] and abs(hcrit(128)/(pi*bh/256) - 1) < 0.01
assert abs(frac[32] - (1 - hc0/2.0)) < 2e-4     # no island at n = 32 on the fine grid either

print(f"inputs: T = {T:.0f} K, well = {nu:.0f} cm^-1, n = {n0}, h = {h0} fs, gamma = {gam}")
print(f"beta hbar = {bh:.4f} fs, omega_n = {n0/bh:.5f} 1/fs, omega_max = {wk.max():.5f} 1/fs")
print(f"omega_0 = {w0:.5f} 1/fs, Lambda = {Lam:.5f} 1/fs^2, h^2 Lambda = {h0**2*Lam:.5f}")
print(f"Verlet/Cayley limit 2/omega_0 = {2/w0:.4f} fs")
for k in (1, 14, 15, 16):
    th = wk[k]*h0; d = np.arctan(h0*Lam/(2*wk[k])); A = A_exact(wk[k], h0, Lam)
    g = np.arccosh(abs(A)) if abs(A) > 1 else 0.0
    Ac = (4 - th**2 - 2*h0**2*Lam)/(4 + th**2)
    print(f"k={k}: omega = {wk[k]:.5f} 1/fs, theta = {th:.5f} rad, delta = {d:.5f} rad")
    print(f"  exact: pi-2delta = {pi-2*d:.5f} rad, A = {A:.6f}, ln|lambda| = {g:.5f} per step")
    print(f"  Cayley: phi = {2*np.arctan(th/2):.5f} rad, sin phi = {4*th/(4+th**2):.5f}, A = {Ac:.6f}")
    print(f"  Cayley freq = {np.arccos(Ac)/h0:.5f} 1/fs, true = {np.sqrt(wk[k]**2+Lam):.5f} 1/fs")
print(f"unstable k <= n/2 (exact): {badk}")
print(f"k=16: sin theta = {np.sin(wk[16]*h0):.5f}, scaled kick h Lam/omega = {h0*Lam/wk[16]:.5f}")
print(f"growth: formula {gform:.6f}, trajectory {gmeas:.6f} per step")
print(f"amplitude e-folding time = {h0/gform:.2f} fs = {1/gform:.2f} steps")
print(f"window-centre growth at this h = {peak:.5f} per step (omega = {wc:.5f} 1/fs)")
print(f"Cayley invariant: 1-a = {1-a0:.5f}, a/(1-a) = {hbound:.4f}, rel. drift = {drift:.1e}")
for n in frac:
    print(f"n={n}: h_c = {hcrit(n):.4f} fs, pi beta hbar/2n = {pi*bh/(2*n):.4f} fs, "
          f"unstable share of h<2 fs = {frac[n]:.3f}")
print(f"stable steps above h_c in scans: n=32: {isl32} of 150, n=64: {isl64} of 41")
print(f"first-window openings: n=32: {len(openings(32))}, n=64: {len(openings(64))}")
print(f"island n={n2}, h = {h2} fs: spectral radius - 1 = {rho_isl-1:.0e}")
print(f"  theta_{kisl} = {w2[kisl]*h2:.4f} rad, f = {fedge(w2[kisl], h2):.4f} rad, "
      f"theta_{kisl+1} = {w2[kisl+1]*h2:.4f} rad")
for n, (th, sph, kick) in marg.items():
    print(f"n={n}: theta_max = {th:.4f} rad, sin phi_max = {sph:.5f}, top-mode critical kick = {kick:.5f}")
print(f"pair k={ka}, l={kb}, n={n1}: eps = {eps} 1/fs^2, K_kl = {Kab:.5f} 1/fs^2")
print(f"  omega_k = {w1[ka]:.5f} 1/fs, omega_l = {w1[kb]:.5f} 1/fs")
print(f"  sum: h = {hsum:.4f} fs, theta = {w1[ka]*hsum:.4f}, {w1[kb]*hsum:.4f} rad")
print(f"  sum growth: matrix {gsum:.4e}, formula {gpred:.4e} per step")
print(f"  difference: h = {hdif:.4f} fs, |growth| = {abs(pair_growth(hdif)):.0e} per step")
print(f"random Hessians (Cayley): {ns} stable, {nu_} unstable, all as predicted")
print(f"local error ratio for halved h = {err[0]/err[1]:.3f}")
b = ex["blow"]
print(f"quartic: {ntr} trajectories, {nst*h0:.0f} fs; recurrence residual = {ca['rec']:.0e}")
print(f"  exact: {(b>0).sum()} reach 10x energy, median {np.median(b)*h0:.0f} fs, last {b.max()*h0:.0f} fs")
print(f"  Cayley: {(ca['blow']>0).sum()} reach 10x; max rel. dH in first {nshort*h0:.0f} fs = {ca['early']:.3f}")
print(f"  four-angle threshold h = {h4:.4f} fs")
for hh, g, rr in ((h0, gam, ca), (hsm, gam, cb), (h0, gsm, cc)):
    al = alphas(hh)
    print(f"  h = {hh} fs, gamma = {g}: alpha from {al.min():.4f} to {al.max():.4f} rad")
    print(f"    max rel. dH = {rr['dev']:.3f}, final mean = {rr['mean']:.4f}, rms dJ/J = {rr['rmsJ']:.4f}")
print("finished without a failed check")
```

Printed output:

```
inputs: T = 300 K, well = 3000 cm^-1, n = 32, h = 1.2 fs, gamma = 0.01
beta hbar = 25.4608 fs, omega_n = 1.25684 1/fs, omega_max = 2.51367 1/fs
omega_0 = 0.56510 1/fs, Lambda = 0.31933 1/fs^2, h^2 Lambda = 0.45984
Verlet/Cayley limit 2/omega_0 = 3.5392 fs
k=1: omega = 0.24638 1/fs, theta = 0.29566 rad, delta = 0.66096 rad
  exact: pi-2delta = 1.81966 rad, A = 0.730026, ln|lambda| = 0.00000 per step
  Cayley: phi = 0.29353 rad, sin phi = 0.28934, A = 0.732225
  Cayley freq = 0.62434 1/fs, true = 0.61647 1/fs
k=14: omega = 2.46537 1/fs, theta = 2.95845 rad, delta = 0.07756 rad
  exact: pi-2delta = 2.98647 rad, A = -0.997429, ln|lambda| = 0.00000 per step
  Cayley: phi = 1.95268 rad, sin phi = 0.92797, A = -0.444785
  Cayley freq = 1.69311 1/fs, true = 2.52931 1/fs
k=15: omega = 2.50157 1/fs, theta = 3.00188 rad, delta = 0.07644 rad
  exact: pi-2delta = 2.98871 rad, A = -1.000922, ln|lambda| = 0.04294 per step
  Cayley: phi = 1.96617 rad, sin phi = 0.92285, A = -0.455832
  Cayley freq = 1.70342 1/fs, true = 2.56460 1/fs
k=16: omega = 2.51367 1/fs, theta = 3.01640 rad, delta = 0.07608 rad
  exact: pi-2delta = 2.98944 rad, A = -1.001692, ln|lambda| = 0.05816 per step
  Cayley: phi = 1.97062 rad, sin phi = 0.92113, A = -0.459464
  Cayley freq = 1.70682 1/fs, true = 2.57641 1/fs
unstable k <= n/2 (exact): [15, 16]
k=16: sin theta = 0.12486, scaled kick h Lam/omega = 0.15245
growth: formula 0.058156, trajectory 0.058156 per step
amplitude e-folding time = 20.63 fs = 17.20 steps
window-centre growth at this h = 0.07490 per step (omega = 2.55563 1/fs)
Cayley invariant: 1-a = 0.88504, a/(1-a) = 0.1299, rel. drift = 9.4e-14
n=16: h_c = 2.0872 fs, pi beta hbar/2n = 2.4996 fs, unstable share of h<2 fs = 0.000
n=32: h_c = 1.1898 fs, pi beta hbar/2n = 1.2498 fs, unstable share of h<2 fs = 0.405
n=64: h_c = 0.6171 fs, pi beta hbar/2n = 0.6249 fs, unstable share of h<2 fs = 0.543
n=128: h_c = 0.3115 fs, pi beta hbar/2n = 0.3125 fs, unstable share of h<2 fs = 0.622
stable steps above h_c in scans: n=32: 0 of 150, n=64: 10 of 41
first-window openings: n=32: 0, n=64: 20
island n=64, h = 1.0 fs: spectral radius - 1 = 1e-14
  theta_13 = 2.9948 rad, f = 3.1013 rad, theta_14 = 3.1893 rad
n=32: theta_max = 3.0164 rad, sin phi_max = 0.92113, top-mode critical kick = 1.32608
n=128: theta_max = 12.0656 rad, sin phi_max = 0.32266, top-mode critical kick = 0.33152
n=512: theta_max = 48.2625 rad, sin phi_max = 0.08274, top-mode critical kick = 0.08288
pair k=7, l=3, n=16: eps = 0.001 1/fs^2, K_kl = 0.00050 1/fs^2
  omega_k = 1.23269 1/fs, omega_l = 0.69826 1/fs
  sum: h = 3.2539 fs, theta = 4.0111, 2.2721 rad
  sum growth: matrix 8.7683e-04, formula 8.7683e-04 per step
  difference: h = 11.7569 fs, |growth| = 3e-14 per step
random Hessians (Cayley): 76 stable, 124 unstable, all as predicted
local error ratio for halved h = 7.992
quartic: 40 trajectories, 2400 fs; recurrence residual = 2e-14
  exact: 40 reach 10x energy, median 45 fs, last 64 fs
  Cayley: 0 reach 10x; max rel. dH in first 240 fs = 0.118
  four-angle threshold h = 0.7583 fs
  h = 1.2 fs, gamma = 0.01: alpha from 0.6918 to 2.0482 rad
    max rel. dH = 0.900, final mean = 0.1585, rms dJ/J = 0.2245
  h = 0.7 fs, gamma = 0.01: alpha from 0.3982 to 1.4874 rad
    max rel. dH = 0.021, final mean = 0.0000, rms dJ/J = 0.0007
  h = 1.2 fs, gamma = 0.001: alpha from 0.6918 to 2.0482 rad
    max rel. dH = 0.066, final mean = 0.0049, rms dJ/J = 0.0054
finished without a failed check
```
